# Potential Fluctuations from Randomly Placed Normal Dipoles in a Gate Stack: a program that tests the result

```python
"""
Result under test: normal point dipoles of moment p, placed at random with areal
density N in a uniform dielectric, give at distance z from their plane a potential
with mean p N/(2 eps) and rms deviation
    sigma = p sqrt(N) / (sqrt(32 pi) eps z).
Units inside the program: length nm, charge e, potential V.
K = e/eps0 in V nm; eps is a relative permittivity; p is in e nm; N in nm^-2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

K = const.e / const.epsilon_0 * 1e9
N, p, eps, z = 0.5, 0.1, 3.9, 1.0          # rough values for a gate stack
eps_hf, eps_si, t_hf = 20.0, 11.7, 2.0     # HfO2, Si, HfO2 thickness
T, n_inv, mass = 300.0, 0.05, 0.19         # K, carriers per nm^2, m/m_e
pair_length, site_spacing, tilt = 0.2, 0.35, np.radians(30.0)
gate_side = 20.0


def close(a, b, rtol):
    return abs(a - b) <= rtol * abs(b)


def v_dip(r2, h):
    """Potential of one normal point dipole, r2 = squared lateral distance."""
    d2 = r2 + h * h
    return K * p * h / (4 * np.pi * eps * d2 * np.sqrt(d2))


def v_pair(r2, h, length):
    """Potential of charges +p/length and -p/length, centred on the plane."""
    c = K * p / length / (4 * np.pi * eps)
    return c * (1 / np.sqrt(r2 + (h - length / 2)**2)
                - 1 / np.sqrt(r2 + (h + length / 2)**2))


def sigma_formula(dens, h):
    return K * p * np.sqrt(dens) / (np.sqrt(32 * np.pi) * eps * h)


def covariance(rho2, h):
    return (N * (K * p / (2 * eps))**2 * 2 * h
            / (2 * np.pi * (4 * h * h + rho2)**1.5))


step = K * N * p / eps
mean = step / 2
sigma = sigma_formula(N, z)
skew = (2 * np.pi / 7) / ((np.pi / 2)**1.5 * np.sqrt(N) * z)

# --- point-dipole limit of a charge pair
for r in (0.0, 0.7, 3.0):
    assert close(v_pair(r * r, z, 1e-3), v_dip(r * r, z), 1e-5)

# --- sums over dipole positions on a fine grid replace the plane integrals
dx = 0.1
axis = np.arange(-300, 301) * dx
X, Y = np.meshgrid(axis, axis)
R2 = X**2 + Y**2
V = v_dip(R2, z)
var_grid = N * np.sum(V**2) * dx**2
assert close(var_grid, sigma**2, 1e-4)
assert close(N * np.sum(V**3) * dx**2 / var_grid**1.5, skew, 1e-4)
rho = 1.5
cov_grid = N * np.sum(V * v_dip((X - rho)**2 + Y**2, z)) * dx**2
assert close(cov_grid, covariance(rho**2, z), 1e-3)
field = (v_dip(R2, z + 1e-3) - v_dip(R2, z - 1e-3)) / 2e-3
sigma_field = np.sqrt(1.5) * sigma / z
assert close(np.sqrt(N * np.sum(field**2) * dx**2), sigma_field, 1e-3)

# tilted dipoles: average over azimuth; the slow r^-4 tail is cut at 30 nm
V_lat = K * p * X / (4 * np.pi * eps * (R2 + z * z)**1.5)
var_tilt = 0.0
for az in np.arange(4) * np.pi / 2 + 0.3:
    lateral = np.cos(az) * V_lat + np.sin(az) * V_lat.T
    var_tilt += N * np.sum((np.cos(tilt) * V
                            + np.sin(tilt) * lateral)**2) * dx**2 / 4
tilt_factor = np.sqrt(np.cos(tilt)**2 + np.sin(tilt)**2 / 2)
assert close(np.sqrt(var_tilt) / sigma, tilt_factor, 3e-3)

# finite dipole length: next order is (length/z)^4
length_factor = np.sqrt(N * np.sum(v_pair(R2, z, pair_length)**2)) * dx / sigma
assert close(length_factor**2 - 1, pair_length**2 / (8 * z**2), 0.1)

# independent occupation of a square lattice of sites
occupation = N * site_spacing**2
s_axis = np.arange(-100, 101) * site_spacing
SX, SY = np.meshgrid(s_axis, s_axis)
var_sites = occupation * (1 - occupation) * np.sum(v_dip(SX**2 + SY**2, z)**2)
site_factor = np.sqrt(1 - occupation)
assert close(np.sqrt(var_sites) / sigma, site_factor, 1e-3)

# --- random sampling of the Poisson process in a finite disc
rng = np.random.default_rng(12345)
disc = 25.0


def sample(dens, batches=6, runs=2000):
    """Columns: height z, height 2z, height z shifted sideways by rho."""
    out = []
    for _ in range(batches):
        counts = rng.poisson(dens * np.pi * disc**2, runs)
        owner = np.repeat(np.arange(runs), counts)
        r2 = disc**2 * rng.random(owner.size)
        x = np.sqrt(r2) * np.cos(2 * np.pi * rng.random(owner.size))
        shifted = r2 - 2 * x * rho + rho**2
        cols = [np.bincount(owner, weights=w, minlength=runs)
                for w in (v_dip(r2, z), v_dip(r2, 2 * z), v_dip(shifted, z))]
        out.append(np.column_stack(cols))
    return np.concatenate(out)


dense, dilute = sample(N), sample(N / 4)
mc_mean = dense[:, 0].mean()
mc_sigma, mc_sigma_2z = dense[:, 0].std(), dense[:, 1].std()
mc_sigma_dilute = dilute[:, 0].std()
mc_skew = np.mean((dense[:, 0] - mc_mean)**3) / mc_sigma**3
mc_cov = np.cov(dense[:, 0], dense[:, 2])[0, 1]
disc_mean = mean * (1 - z / np.hypot(disc, z))
# tolerances are about four standard errors of 12000 samples
assert close(mc_mean, disc_mean, 0.012)
assert close(mc_sigma, sigma, 0.03)
assert close(mc_sigma_2z, sigma_formula(N, 2 * z), 0.03)
assert close(mc_sigma_dilute, sigma_formula(N / 4, z), 0.04)
assert close(mc_cov, covariance(rho**2, z), 0.08)
assert abs(mc_skew - skew) < 0.2

# --- average over a square gate: covariance weighted by the overlap
nodes, weights = np.polynomial.legendre.leggauss(200)
u = gate_side * (nodes + 1) / 2
w = weights * gate_side / 2 * (1 - u / gate_side)
U1, U2 = np.meshgrid(u, u)
gate_var = 4 * np.sum(np.outer(w, w) * covariance(U1**2 + U2**2, z)) / gate_side**2
sigma_gate = np.sqrt(gate_var)
sigma_gate_wide = K * p / (2 * eps) * np.sqrt(N) / gate_side
# other road: gate average of one dipole potential is a solid angle
g_axis = np.arange(-320, 321) * 0.25
GX, GY = np.meshgrid(g_axis, g_axis)
solid = np.zeros_like(GX)
for sx in (1, -1):
    for sy in (1, -1):
        a, b = gate_side / 2 + sx * GX, gate_side / 2 + sy * GY
        solid += np.arctan(a * b / (z * np.sqrt(a * a + b * b + z * z)))
gate_average = K * p * solid / (4 * np.pi * eps * gate_side**2)
assert close(np.sqrt(N * np.sum(gate_average**2)) * 0.25, sigma_gate, 2e-3)

# --- layered stack: Si | SiO2 (thickness z) | dipoles | HfO2 | grounded gate
kT = const.k * T / const.e
dos = 2 * mass * const.m_e / (np.pi * const.hbar**2) * const.e * 1e-18
response = dos * (1 - np.exp(-n_inv / (dos * kT)))   # dn/dV, nm^-2 V^-1


def transfer(q, e_low, e_high, h_gate, resp, e_dip=eps):
    """Size of the potential at the Si surface per unit dipole density."""
    S = e_low + K * resp / q
    H = e_high / np.tanh(q * h_gate)
    c, s = np.cosh(q * z), np.sinh(q * z)
    return K * p / e_dip / ((eps * s + S * c) / H + c + S * s / eps)


def sigma_stack(*args, **kw):
    val = quad(lambda q: q * transfer(q, *args, **kw)**2 / (2 * np.pi),
               1e-9, 40 / z, limit=300)[0]
    return np.sqrt(N * val)


def finite_volume(q, resp, upper_side):
    """Direct solution of the layered Poisson equation for one wave number."""
    h = 0.0025
    n_si, n_ox, n_hf = round(15 / h), round(z / h), round(t_hf / h)
    link = np.concatenate([np.full(n_si, eps_si), np.full(n_ox, eps),
                           np.full(n_hf, eps_hf)])
    diag = -(link[:-1] + link[1:]) / h - (link[:-1] + link[1:]) / 2 * q * q * h
    surface, plane = n_si - 1, n_si + n_ox - 1
    diag[surface] -= K * resp
    source = np.zeros(diag.size)
    top = plane + 1 if upper_side else plane
    source[top], source[top - 1] = -K * p / h, K * p / h
    band = np.zeros((3, diag.size))
    band[0, 1:] = link[1:-1] / h
    band[1] = diag
    band[2, :-1] = link[1:-1] / h
    return -solve_banded((1, 1), band, source)[surface]


for q in (0.6, 1.5):
    for resp in (0.0, response):
        assert close(finite_volume(q, resp, False),
                     transfer(q, eps_si, eps_hf, t_hf, resp), 0.01)
        assert close(finite_volume(q, resp, True),
                     transfer(q, eps_si, eps_hf, t_hf, resp, eps_hf), 0.02)
assert close(sigma_stack(eps, eps, np.inf, 0.0), sigma, 1e-5)

s_mismatch = sigma_stack(eps_si, eps_hf, np.inf, 0.0)
s_gate = sigma_stack(eps_si, eps_hf, t_hf, 0.0)
s_screen = sigma_stack(eps_si, eps_hf, t_hf, response)
s_upper = sigma_stack(eps_si, eps_hf, t_hf, 0.0, e_dip=eps_hf)

mV = 1e3
debye = 1e-21 / const.c
print(f"e/eps0 = {K:.3f} V nm")
print(f"dipole density N = {N:.2f} nm^-2 = {N*1e14:.1e} cm^-2")
print(f"dipole moment p = {p:.2f} e nm = {p*const.e*1e-9/debye:.2f} debye")
print(f"relative permittivity = {eps:.1f}; distance z = {z:.1f} nm")
print(f"potential step = {step*mV:.1f} mV")
print(f"mean potential on one side = {mean*mV:.1f} mV")
print(f"sqrt(32 pi) = {np.sqrt(32*np.pi):.3f}")
print(f"rms deviation sigma, formula = {sigma*mV:.2f} mV")
print(f"sigma, sum over positions = {np.sqrt(var_grid)*mV:.2f} mV")
print(f"sigma / mean = {sigma/mean:.3f}")
print(f"sampling disc radius = {disc:.0f} nm; samples = {len(dense)}")
print(f"sampled mean = {mc_mean*mV:.1f} mV; disc formula = {disc_mean*mV:.1f} mV")
print(f"sampled sigma at z = {mc_sigma*mV:.2f} mV")
print(f"sampled sigma at 2z = {mc_sigma_2z*mV:.2f} mV")
print(f"formula sigma at 2z = {sigma_formula(N,2*z)*mV:.2f} mV")
print(f"sampled sigma at N/4 = {mc_sigma_dilute*mV:.2f} mV")
print(f"formula sigma at N/4 = {sigma_formula(N/4,z)*mV:.2f} mV")
print(f"skewness: formula = {skew:.3f}; sampled = {mc_skew:.3f}")
print(f"correlation at {rho:.1f} nm: formula = {covariance(rho**2,z)/sigma**2:.3f}")
print(f"correlation at {rho:.1f} nm: sampled = {mc_cov/mc_sigma**2:.3f}")
print(f"rms normal field deviation = {sigma_field*10:.3f} MV/cm")
print(f"gate side = {gate_side:.0f} nm")
print(f"rms of gate-averaged potential, uniform dielectric = {sigma_gate*mV:.2f} mV")
print(f"wide-gate limit formula = {sigma_gate_wide*mV:.2f} mV")
print("Neglected effects:")
print(f"permittivities: HfO2 {eps_hf:.1f}, Si {eps_si:.1f}")
print(f"sigma with permittivity mismatch = {s_mismatch*mV:.2f} mV")
print(f"sigma with mismatch and gate at {t_hf:.1f} nm = {s_gate*mV:.2f} mV")
print(f"same, dipoles on the HfO2 side = {s_upper*mV:.2f} mV")
print(f"temperature = {T:.0f} K; thermal voltage = {kT*mV:.2f} mV")
print(f"channel density = {n_inv*1e14:.1e} cm^-2; mass = {mass:.2f} m_e")
print(f"subband density of states = {dos*1e14:.2e} cm^-2 eV^-1")
print(f"one-subband long-wave response dn/dV = {response*1e14:.2e} cm^-2 V^-1")
print(f"sigma with mismatch, gate, long-wave screening by a surface sheet = {s_screen*mV:.2f} mV")
print(f"site spacing = {site_spacing:.2f} nm; occupation = {occupation:.4f}")
print(f"site-exclusion factor on sigma = {site_factor:.4f}")
print(f"tilt = {np.degrees(tilt):.0f} deg; factor on sigma in uniform dielectric = {tilt_factor:.4f}")
print(f"dipole length = {pair_length:.1f} nm; factor on sigma in uniform dielectric = {length_factor:.4f}")
print("finished without a failed check")
```

Printed output:

```
e/eps0 = 18.095 V nm
dipole density N = 0.50 nm^-2 = 5.0e+13 cm^-2
dipole moment p = 0.10 e nm = 4.80 debye
relative permittivity = 3.9; distance z = 1.0 nm
potential step = 232.0 mV
mean potential on one side = 116.0 mV
sqrt(32 pi) = 10.027
rms deviation sigma, formula = 32.72 mV
sigma, sum over positions = 32.72 mV
sigma / mean = 0.282
sampling disc radius = 25 nm; samples = 12000
sampled mean = 111.2 mV; disc formula = 111.4 mV
sampled sigma at z = 32.47 mV
sampled sigma at 2z = 16.32 mV
formula sigma at 2z = 16.36 mV
sampled sigma at N/4 = 16.45 mV
formula sigma at N/4 = 16.36 mV
skewness: formula = 0.645; sampled = 0.598
correlation at 1.5 nm: formula = 0.512
correlation at 1.5 nm: sampled = 0.529
rms normal field deviation = 0.401 MV/cm
gate side = 20 nm
rms of gate-averaged potential, uniform dielectric = 6.72 mV
wide-gate limit formula = 8.20 mV
Neglected effects:
permittivities: HfO2 20.0, Si 11.7
sigma with permittivity mismatch = 30.24 mV
sigma with mismatch and gate at 2.0 nm = 32.34 mV
same, dipoles on the HfO2 side = 6.31 mV
temperature = 300 K; thermal voltage = 25.85 mV
channel density = 5.0e+12 cm^-2; mass = 0.19 m_e
subband density of states = 1.59e+14 cm^-2 eV^-1
one-subband long-wave response dn/dV = 1.12e+14 cm^-2 V^-1
sigma with mismatch, gate, long-wave screening by a surface sheet = 12.86 mV
site spacing = 0.35 nm; occupation = 0.0612
site-exclusion factor on sigma = 0.9689
tilt = 30 deg; factor on sigma in uniform dielectric = 0.9354
dipole length = 0.2 nm; factor on sigma in uniform dielectric = 1.0025
finished without a failed check
```
